**Time lag of ions under drift and diffusion**

The program tests the time lag $\theta=(L/v)[\coth(vL/2D)-2D/(vL)]$, which becomes $L^2/(6D)$ without field. Here $L$ is the slab thickness, $D$ the diffusivity and $v$ the drift velocity towards the exit; the entrance density is fixed, the exit absorbs and the slab starts empty. A spectral solution of the transport equation supplies the late slope and intercept of the delivered amount for seven values of $vL/D$ from −6 to 20, and the program asserts that they agree with the formulas. The largest relative error in the lag is $3.1\times10^{-11}$. Further assertions cover the weak- and strong-field forms, the slowest decay rate, the Laplace-transformed profile and exit flux, the trapping factor, and the mean transit time of successful ions in a hopping chain. For the rough example of a 100 nm film at 450 K and 0.5 MV/cm, the output gives a lag of 21.2 h, against 463 h without field. Both values neglect the ions' own field. At the example's entrance density of $10^{16}$ cm$^{-3}$, that field would shorten the lag without applied voltage to about 342 h, so the 463 h holds only at much lower densities. The output also shows how space charge, nonlinear hopping, trapping and temperature change the lag at 0.5 MV/cm.

## Numerical check

```python
"""Time lag of ions drifting and diffusing through an initially empty slab.

Result under test:
    lag = (L/v) * [coth(v L / 2D) - 2D/(v L)],  and L^2/(6D) when v = 0.
L: thickness, D: diffusivity, v: drift velocity towards the exit.
The entrance concentration is fixed, the exit concentration is zero.
The lag is the time intercept of the late straight line followed by the
number of ions delivered at the exit. Reduced drift: u = v L / D.
Tests use L = D = entrance concentration = 1. The example uses cm, s, V.
"""
import numpy as np
from scipy.constants import e, k, epsilon_0
from scipy.linalg import expm, solve_banded


def time_lag(L, D, v):
    if v == 0:
        return L**2 / (6 * D)
    x = v * L / (2 * D)
    return L / v * (1 / np.tanh(x) - 1 / x)


def steady_flux(L, D, v, c0):
    if v == 0:
        return D * c0 / L
    return v * c0 / (-np.expm1(-v * L / D))


# ---------- spectral discretization of the transport equation ----------
def derivative_matrix(n):
    """Chebyshev differentiation on [0, 1], points in ascending order."""
    j = np.arange(n + 1)
    x = np.cos(np.pi * j / n)
    weight = np.ones(n + 1)
    weight[[0, -1]] = 2
    weight *= (-1.0)**j
    gap = x[:, None] - x[None, :]
    d = np.outer(weight, 1 / weight) / (gap + np.eye(n + 1))
    d -= np.diag(d.sum(axis=1))
    return -2 * d


DIFF = derivative_matrix(32)


def transport_operator(u):
    full = DIFF @ DIFF - u * DIFF
    return full[1:-1, 1:-1], full[1:-1, 0]


def simulated_line(u, capture=0.0, release=0.0, t1=3.0, t2=4.0):
    """Slope and time intercept of the delivered amount at late times."""
    inner, source = transport_operator(u)
    m = len(source)
    # state: mobile ions, trapped ions, delivered amount, constant 1
    a = np.zeros((2 * m + 2, 2 * m + 2))
    a[:m, :m] = inner - capture * np.eye(m)
    a[:m, m:2*m] = release * np.eye(m)
    a[m:2*m, :m] = capture * np.eye(m)
    a[m:2*m, m:2*m] = -release * np.eye(m)
    a[:m, -1] = source
    a[-2, :m] = -DIFF[-1, 1:-1]
    a[-2, -1] = -DIFF[-1, 0]
    q1 = expm(a * t1)[-2, -1]
    q2 = expm(a * t2)[-2, -1]
    slope = (q2 - q1) / (t2 - t1)
    return slope, t1 - q1 / slope


# The tolerance 1e-5 allows for rounding in the stiff matrix exponential.
worst = 0.0
for u in (-6.0, -2.0, 0.0, 0.5, 2.0, 6.0, 20.0):
    slope, lag = simulated_line(u)
    flux_error = abs(slope / steady_flux(1, 1, u, 1) - 1)
    lag_error = abs(lag / time_lag(1, 1, u) - 1)
    assert flux_error < 1e-5, (u, flux_error)
    assert lag_error < 1e-5, (u, lag_error)
    worst = max(worst, lag_error)

# Weak-field and strong-field expansions against the simulated lag.
weak = simulated_line(0.5)[1]
assert abs(6 * weak - (1 - 0.5**2 / 60)) < 5e-5
strong = simulated_line(20.0)[1]
assert abs(strong / (1 / 20 - 2 / 20**2) - 1) < 1e-5

# Slowest decay rate, from the eigenvalues of the transport operator.
for u in (0.0, 4.0, -4.0):
    rate = np.min(-np.linalg.eigvals(transport_operator(u)[0]).real)
    assert abs(rate / (u**2 / 4 + np.pi**2) - 1) < 1e-6

# Laplace-transformed profile and exit flux, by solving the linear system.
y = (1 - np.cos(np.pi * np.arange(33) / 32)) / 2
for u, s in ((4.0, 3.0), (-4.0, 3.0), (0.0, 7.0)):
    inner, source = transport_operator(u)
    profile = np.zeros(33)
    profile[0] = 1
    profile[1:-1] = np.linalg.solve(s * np.eye(31) - inner, source)
    q = np.sqrt(u**2 / 4 + s)
    formula = np.exp(u * y / 2) * np.sinh(q * (1 - y)) / np.sinh(q)
    assert np.max(abs(profile - formula)) < 1e-8
    exit_flux = -(DIFF[-1] @ profile)
    assert abs(exit_flux / (q * np.exp(u / 2) / np.sinh(q)) - 1) < 1e-7

# Reversible trapping: only the ratio capture/release enters the lag.
for capture, release in ((30.0, 20.0), (60.0, 40.0)):
    trapped_lag = simulated_line(3.0, capture, release, 12.0, 15.0)[1]
    expected = (1 + capture / release) * time_lag(1, 1, 3.0)
    assert abs(trapped_lag / expected - 1) < 1e-5


# ---------- hopping chain: mean transit time of successful ions ----------
def successful_transit(n_hops, u):
    """Mean time from the first site to the exit, without a return."""
    half_bias = u / (2 * n_hops)
    forward = n_hops**2 * np.exp(half_bias)
    backward = n_hops**2 * np.exp(-half_bias)
    m = n_hops - 1
    a = (-(forward + backward) * np.eye(m)
         + forward * np.eye(m, k=1) + backward * np.eye(m, k=-1))
    rhs = np.zeros(m)
    rhs[-1] = -forward
    success = np.linalg.solve(a, rhs)
    weighted_time = np.linalg.solve(a, -success)
    return weighted_time[0] / success[0]


# The tolerance covers the finite hop length.
for u in (-6.0, 0.0, 6.0):
    assert abs(successful_transit(400, u) / time_lag(1, 1, u) - 1) < 1e-4


# ---------- transport with the field of the ions themselves ----------
def bernoulli(z):
    return z / np.expm1(z)


def space_charge_run(u, gamma, steps, n=400):
    """Lag at fixed voltage; gamma = e c0 L^2/(permittivity kT/e)."""
    h = 1 / n
    dt = 3 / u / steps
    ratio = dt / h**2
    c = np.zeros(n + 1)
    c[0] = 1
    flux = np.empty(steps)
    band = np.zeros((3, n - 1))
    for i in range(steps):
        charge = np.cumsum(c[:-1]) - 0.5 * c[0]
        field = gamma * h * charge
        field += u - field.mean()
        out = bernoulli(-field * h)
        back = bernoulli(field * h)
        band[0, 1:] = -ratio * back[1:-1]
        band[1] = 1 + ratio * (out[1:] + back[:-1])
        band[2, :-1] = -ratio * out[1:-1]
        rhs = c[1:-1].copy()
        rhs[0] += ratio * out[0]
        c[1:-1] = solve_banded((1, 1), band, rhs, check_finite=False)
        flux[i] = out[-1] * c[-2] / h
    assert abs(flux[int(0.9 * steps)] / flux[-1] - 1) < 1e-5
    share = flux / flux[-1]
    return dt * np.sum(1 - share), share, dt, flux[-1]


# ---------- worked example: rough chosen values ----------
L = 100e-7              # cm
T = 450.0               # K
D = 1e-17               # cm^2/s
E = 0.5e6               # V/cm
c0 = 1e16               # cm^-3
eps_r = 3.0
hop_nm = 1.0
activation = 1.0        # eV
T_use = 378.0           # K
oven_error = 5.0        # K
trap_fraction = 1e-3    # trap sites per ordinary site
binding = 0.2           # eV
breakdown = 5e6         # V/cm, rough
hour = 3600.0

Vth = k * T / e
v = D * E / Vth
u = v * L / D
lag = time_lag(L, D, v)
lag0 = time_lag(L, D, 0.0)
Js = steady_flux(L, D, v, c0)


def lag_at_temperature(temp):
    diff = D * np.exp(-activation * e / k * (1 / temp - 1 / T))
    return time_lag(L, diff, diff * E * e / (k * temp))


gamma = e * c0 * L**2 / (eps_r * epsilon_0 * 1e-2 * Vth)
field_change = e * c0 * L / (eps_r * epsilon_0 * 1e-2)
free_lag, share, dt, free_flux = space_charge_run(u, 0.0, 6000)
assert abs(free_lag / time_lag(1, 1, u) - 1) < 2e-3
charged_lag, _, _, charged_flux = space_charge_run(u, gamma, 3000)
refined_lag = space_charge_run(u, gamma, 6000)[0]
assert abs(charged_lag / refined_lag - 1) < 2e-3
dense_lag, _, _, dense_flux = space_charge_run(u, 3 * gamma, 3000)
share_at_lag = share[int(round(free_lag / dt)) - 1]
share_later = share[int(round(1.5 * free_lag / dt)) - 1]

n_hops = int(round(L * 1e7 / hop_nm))
hop_lag = successful_transit(n_hops, u) * L**2 / D
trap_ratio = trap_fraction * np.exp(binding / Vth)


def percent(new, old):
    return 100 * (new / old - 1)


print(f"largest relative lag error in tests: {worst:.1e}")
print("INPUTS (rough chosen values)")
print(f"thickness: {L*1e7:.0f} nm")
print(f"temperature: {T:.0f} K")
print(f"diffusivity: {D:.1e} cm2/s")
print(f"field: {E*1e-6:.2f} MV/cm")
print(f"entrance concentration: {c0:.1e} cm^-3")
print(f"relative permittivity: {eps_r:.1f}")
print("RESULTS")
print(f"voltage: {E*L:.2f} V")
print(f"thermal voltage kT/e: {Vth:.5f} V")
print(f"drift velocity: {v:.4e} cm/s")
print(f"reduced drift u = vL/D: {u:.2f}")
print(f"pure drift time L/v: {L/v/hour:.2f} h")
print(f"strong-field correction 2D/v^2: {2*D/v**2/hour:.3f} h")
print(f"time lag with field: {lag/hour:.2f} h = {lag:.4e} s")
print(f"time lag without field or space charge: {lag0/hour:.1f} h = {lag0:.4e} s")
print(f"apparent D / true D from zero-field formula: {lag0/lag:.2f}")
print(f"steady ion flux: {Js:.3e} cm^-2 s^-1")
print(f"steady ion current density: {e*Js:.2e} A/cm2")
print(f"steady flux times lag: {Js*lag:.2e} cm^-2")
print(f"share of steady flux at the lag time: {share_at_lag:.2f}")
print(f"share of steady flux at 1.5 lag times: {share_later:.2f}")
print("FIELD SWEEP WITHOUT SPACE CHARGE: field (MV/cm), u, lag (h), steady flux (cm^-2 s^-1)")
for f in (-0.01, 0.0, 0.01, 0.05, 0.1, 0.5):
    vf = D * f * 1e6 / Vth
    print(f"{f:6.2f} {vf*L/D:8.3f} {time_lag(L, D, vf)/hour:8.2f}"
          f" {steady_flux(L, D, vf, c0):.3e}")
print("NEGLECTED EFFECTS")
print(f"field change by ions at uniform c0: {field_change*1e-6:.4f} MV/cm")
print(f"space charge, c0 = {c0:.0e} cm^-3: lag change"
      f" {percent(refined_lag, free_lag):.1f} %,"
      f" flux change {percent(charged_flux, free_flux):.1f} %")
print(f"space charge, c0 = {3*c0:.0e} cm^-3: lag change"
      f" {percent(dense_lag, free_lag):.1f} %,"
      f" flux change {percent(dense_flux, free_flux):.1f} %")
print(f"assumed hop length: {hop_nm:.1f} nm")
print(f"nonlinear hopping: lag {hop_lag/hour:.2f} h,"
      f" change {percent(hop_lag, lag):.1f} %")
print(f"assumed trap fraction: {trap_fraction:.0e};"
      f" binding energy: {binding:.1f} eV")
print(f"trapped/free ratio: {trap_ratio:.3f};"
      f" lag with traps: {lag*(1+trap_ratio)/hour:.2f} h")
print(f"assumed activation energy: {activation:.1f} eV")
print(f"lag change for oven {oven_error:.0f} K hotter:"
      f" {percent(lag_at_temperature(T+oven_error), lag):.1f} %")
print(f"lag at {T_use:.0f} K, same field:"
      f" {lag_at_temperature(T_use)/hour:.0f} h"
      f" = {lag_at_temperature(T_use)/hour/24:.0f} days")
print(f"rough breakdown field: {breakdown*1e-6:.0f} MV/cm;"
      f" applied/breakdown: {E/breakdown:.2f}")
print("checks complete")
```

It prints:

```
largest relative lag error in tests: 3.1e-11
INPUTS (rough chosen values)
thickness: 100 nm
temperature: 450 K
diffusivity: 1.0e-17 cm2/s
field: 0.50 MV/cm
entrance concentration: 1.0e+16 cm^-3
relative permittivity: 3.0
RESULTS
voltage: 5.00 V
thermal voltage kT/e: 0.03878 V
drift velocity: 1.2894e-10 cm/s
reduced drift u = vL/D: 128.94
pure drift time L/v: 21.54 h
strong-field correction 2D/v^2: 0.334 h
time lag with field: 21.21 h = 7.6353e+04 s
time lag without field or space charge: 463.0 h = 1.6667e+06 s
apparent D / true D from zero-field formula: 21.83
steady ion flux: 1.289e+06 cm^-2 s^-1
steady ion current density: 2.07e-13 A/cm2
steady flux times lag: 9.84e+10 cm^-2
share of steady flux at the lag time: 0.52
share of steady flux at 1.5 lag times: 1.00
FIELD SWEEP WITHOUT SPACE CHARGE: field (MV/cm), u, lag (h), steady flux (cm^-2 s^-1)
 -0.01   -2.579   418.62 2.117e+03
  0.00    0.000   462.96 1.000e+04
  0.01    2.579   418.62 2.790e+04
  0.05   12.894   182.02 1.289e+05
  0.10   25.788    99.36 2.579e+05
  0.50  128.939    21.21 1.289e+06
NEGLECTED EFFECTS
field change by ions at uniform c0: 0.0603 MV/cm
space charge, c0 = 1e+16 cm^-3: lag change -2.0 %, flux change -5.7 %
space charge, c0 = 3e+16 cm^-3: lag change -5.4 %, flux change -15.8 %
assumed hop length: 1.0 nm
nonlinear hopping: lag 19.77 h, change -6.8 %
assumed trap fraction: 1e-03; binding energy: 0.2 eV
trapped/free ratio: 0.174; lag with traps: 24.89 h
assumed activation energy: 1.0 eV
lag change for oven 5 K hotter: -23.9 %
lag at 378 K, same field: 2427 h = 101 days
rough breakdown field: 5 MV/cm; applied/breakdown: 0.10
checks complete
```
